**Closed-cavity pressure over SiC and SiO2**

The program tests the total pressure $P=4(K/27)^{1/4}$ for SiC + 2SiO2 = 3SiO + CO in an initially evacuated closed cavity. Here $K=p_{\rm SiO}^3p_{\rm CO}$, and pressures are in units of 1 bar. It asserts agreement with a numerical Helmholtz-energy minimization in which condensed silicon and carbon may form, and with a separate element-balance solution. It also asserts that this composition has the least total pressure at 1500 K, that the temperature slope corresponds to one quarter of the reaction enthalpy, and that a sum over whole molecules recovers the law in a large void. With rough thermochemical inputs, the output gives 0.228 Torr (30.4 Pa) at 1500 K, with silicon and carbon activities of 0.31 and 0.024. Condensed silicon appears at about 1980 K in this model, and above that temperature the program asserts a different pressure formula. In a 100 nm cube at 1500 K the law predicts 1.47 molecules, while the molecular sum gives 0.30.

## Numerical verification

```python
"""
Result under test: SiC(s) + 2 SiO2(s) = 3 SiO(g) + CO(g) in a closed,
initially evacuated cavity has total pressure P = 4 (K/27)**(1/4), in units
of the standard pressure (1 bar), while no condensed Si or C forms.

K    : equilibrium constant, p_SiO**3 * p_CO
K_Si : equilibrium constant of Si + SiO2 = 2 SiO, p_SiO**2
a_Si, a_C : activities of silicon and carbon
G    : formation Gibbs energy H - T S, from solid Si, graphite and O2 gas
The thermochemical inputs are rough typical values for about 1500 K.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gammaln

R = const.R
BAR = const.bar
TORR = const.torr
TO_TORR = BAR / TORR

# name: (H in kJ/mol, S in J/mol/K, numbers of Si, C, O atoms)
DATA = {
    "SiC": (-73.0, -8.0, (1, 1, 0)),
    "SiO2": (-903.0, -171.0, (1, 0, 2)),
    "SiO": (-109.0, 78.0, (1, 0, 1)),
    "CO": (-115.0, 86.0, (0, 1, 1)),
    "CO2": (-396.0, 0.0, (0, 1, 2)),
    "Si vapour": (445.0, 145.0, (1, 0, 0)),
    "O2": (0.0, 0.0, (0, 0, 2)),
    "SiO2 vapour": (-325.0, 0.0, (1, 0, 2)),
}
MAIN = ["SiO", "CO"]
ALL_GASES = MAIN + ["CO2", "Si vapour", "O2", "SiO2 vapour"]
MELT_H = 50.0      # kJ/mol, rough fusion enthalpy of silicon
MELT_T = 1685.0    # K, rough melting point of silicon


def g(name, T):
    """Formation Gibbs energy divided by RT."""
    H, S, _ = DATA[name]
    return (1000 * H - T * S) / (R * T)


def g_silicon(T):
    """Stable condensed silicon relative to solid silicon, over RT."""
    return min(0.0, 1000 * MELT_H * (1 - T / MELT_T) / (R * T))


def ln_K(T):
    return g("SiC", T) + 2 * g("SiO2", T) - 3 * g("SiO", T) - g("CO", T)


def law(lnK):
    return 4 * np.exp((lnK - np.log(27)) / 4)


def K_silicon(T):
    return np.exp(g_silicon(T) + g("SiO2", T) - 2 * g("SiO", T))


def gas_pressures(ln_aSi, T, gases):
    """Pressures from elemental potentials fixed by the two solids."""
    mu = np.array([ln_aSi, g("SiC", T) - ln_aSi,
                   (g("SiO2", T) - ln_aSi) / 2])
    return np.array([np.exp(np.dot(DATA[x][2], mu) - g(x, T))
                     for x in gases])


# Element combination that is zero for any mixture of the two solids
solids = np.array([DATA["SiC"][2], DATA["SiO2"][2]], dtype=float)
balance = null_space(solids)[:, 0]


def closed_cavity(T, gases):
    atoms = np.array([DATA[x][2] for x in gases], dtype=float)

    def excess(ln_aSi):
        p = gas_pressures(ln_aSi, T, gases)
        return np.dot(p, atoms @ balance) / p.sum()

    root = brentq(excess, -12, 5, xtol=1e-13)
    return root, gas_pressures(root, T, gases)


def minimum_free_energy(T):
    """Minimize Helmholtz energy; condensed Si and C may form."""
    scale = law(ln_K(T)) / 4

    def silicon(v):
        return (3 * v[1] - v[0]) / 2 + v[2]

    def energy(v):
        s, c, carbon = v
        return (s * (np.log(s * scale) - 1 + g("SiO", T))
                + c * (np.log(c * scale) - 1 + g("CO", T))
                + silicon(v) * g_silicon(T)
                - (c + carbon) * g("SiC", T)
                - (s + c) / 2 * g("SiO2", T))

    res = minimize(energy, [2.0, 1.5, 0.2], method="SLSQP", jac="3-point",
                   bounds=[(1e-6, 100), (1e-6, 100), (0, 100)],
                   constraints={"type": "ineq", "fun": silicon},
                   options={"ftol": 1e-14, "maxiter": 500})
    return res.x[:2] * scale, silicon(res.x), res.x[2]


T = 1500.0
lnK = ln_K(T)
K = np.exp(lnK)
P = law(lnK)
p_CO, p_SiO = P / 4, 3 * P / 4
dH = 3 * DATA["SiO"][0] + DATA["CO"][0] - DATA["SiC"][0] \
    - 2 * DATA["SiO2"][0]
dS = 3 * DATA["SiO"][1] + DATA["CO"][1] - DATA["SiC"][1] \
    - 2 * DATA["SiO2"][1]

# Free-energy minimum below silicon formation
p_min, si_made, c_made = minimum_free_energy(T)
assert np.allclose(p_min, [p_SiO, p_CO], rtol=2e-4)
assert abs(si_made) < 1e-4 and abs(c_made) < 1e-4

# Element balance with two gases, and activity of silicon and carbon
ln_aSi, p_two = closed_cavity(T, MAIN)
assert np.allclose(p_two, [p_SiO, p_CO], rtol=1e-9)
a_Si = np.sqrt(3 * K) / K_silicon(T)
a_C = np.exp(g("SiC", T)) / a_Si
assert abs(np.exp(ln_aSi) / a_Si - 1) < 1e-9
assert a_Si < 1 and a_C < 1

# Minor vapours must change the total only slightly
_, p_all = closed_cavity(T, ALL_GASES)
minor_change = p_all.sum() / P - 1
assert abs(minor_change) < 1e-3

# The closed-cavity state has the least total pressure at this temperature
low = minimize_scalar(lambda x: gas_pressures(x, T, MAIN).sum() / P,
                      bounds=(-8, 3), method="bounded",
                      options={"xatol": 1e-10})
p_low = gas_pressures(low.x, T, MAIN)
assert abs(low.fun - 1) < 1e-8
assert abs(p_low[0] / p_low[1] - 3) < 1e-4

# Temperature slope from the numerical balance
h = 0.5
up = np.log(closed_cavity(T + h, MAIN)[1].sum())
down = np.log(closed_cavity(T - h, MAIN)[1].sum())
slope_H = -R * (up - down) / (1 / (T + h) - 1 / (T - h)) / 1000
assert abs(slope_H / (dH / 4) - 1) < 1e-5

# Onset of condensed silicon, then a free-energy test above it
T_on = brentq(lambda t: (np.log(3) + ln_K(t)) / 2 - np.log(K_silicon(t)),
              1500, 2300)
T_hot = 2050.0
assert T_hot > T_on
hot, hot_si, hot_c = minimum_free_energy(T_hot)
Ks_hot = K_silicon(T_hot)
hot_formula = np.array([np.sqrt(Ks_hot),
                        np.exp(ln_K(T_hot)) / Ks_hot**1.5])
assert np.allclose(hot, hot_formula, rtol=5e-4)
assert hot_si > 0.01 and abs(hot_c) < 1e-4
assert hot.sum() / law(ln_K(T_hot)) > 1.002

# Saturation limits reached by selective gas loss
si_end = gas_pressures(g_silicon(T), T, MAIN)
c_end = gas_pressures(g("SiC", T), T, MAIN)
assert si_end.sum() > P and c_end.sum() > P


def molecule_sum(volume):
    """Mean and standard deviation of molecule number in a small cavity."""
    unit = BAR * volume / (const.k * T)
    expected_m = p_CO * unit
    m = np.arange(int(expected_m + 30 * np.sqrt(expected_m) + 60))
    logw = m * (lnK + 4 * np.log(unit)) - gammaln(3 * m + 1) - gammaln(m + 1)
    w = np.exp(logw - logw.max())
    w /= w.sum()
    mean = np.dot(w, 4 * m)
    return mean, np.sqrt(np.dot(w, (4 * m - mean)**2)), 4 * expected_m


radius = 5e-6
volume = 4 * np.pi * radius**3 / 3
N_mean, N_dev, N_law = molecule_sum(volume)
assert abs(N_mean / N_law - 1) < 1e-4
assert abs(N_dev / np.sqrt(N_law) - 1) < 1e-3
small_mean, _, small_law = molecule_sum((1e-7)**3)
assert small_mean < 0.5 * small_law

# Sizes of neglected effects, from rough material values
glass_G = 2.0                 # kJ/mol, glass above crystalline silica
data_error = 10.0             # kJ/mol, error of reaction Gibbs energy
covolume = 50e-6              # m3/mol
surface_energy = 1.0          # J/m2
V_SiC, V_SiO2 = 12.5e-6, 27.3e-6   # m3/mol
glass_change = law(lnK + 2000 * glass_G / (R * T)) / P - 1
error_factor = law(lnK + 1000 * data_error / (R * T)) / P
nonideal = covolume * P * BAR / (R * T)
capillary = law(lnK - (V_SiC + 2 * V_SiO2) * 2 * surface_energy
                / (radius * R * T)) / P - 1
n_CO = p_CO * BAR * volume / (R * T)
half_wall = 2 * np.pi * radius**2
loss_SiO2 = 2 * n_CO * V_SiO2 / half_wall * 1e9
loss_SiC = n_CO * V_SiC / half_wall * 1e9
assert max(loss_SiO2, loss_SiC) < 0.01
assert abs(nonideal) < 1e-3 and abs(capillary) < 1e-2

print("Rough inputs: H (kJ/mol), S (J/mol/K)")
for name, (H, S, _) in DATA.items():
    print(f"  {name}: {H:.0f}, {S:.0f}")
print(f"Silicon fusion: {MELT_H:.0f} kJ/mol at {MELT_T:.0f} K")
print(f"Temperature: {T:.0f} K; standard pressure: {TO_TORR:.2f} Torr")
print(f"Reaction enthalpy: {dH:.0f} kJ/mol")
print(f"Reaction entropy: {dS:.0f} J/mol/K")
print(f"Reaction Gibbs energy: {dH - T * dS / 1000:.1f} kJ/mol")
print(f"ln K: {lnK:.3f}; K: {K:.3e}")
print(f"P in standard-pressure units: {P:.3e}")
print(f"p_CO: {p_CO * TO_TORR:.4f} Torr")
print(f"p_SiO: {p_SiO * TO_TORR:.4f} Torr")
print(f"Total P: {P * TO_TORR:.4f} Torr = {P * BAR:.2f} Pa")
print(f"Free-energy minimum total: {p_min.sum() * TO_TORR:.4f} Torr")
print(f"K_Si: {K_silicon(T):.3e}; a_Si: {a_Si:.3f}; a_C: {a_C:.4f}")
print(f"Apparent enthalpy from slope: {slope_H:.2f} kJ/mol")
print("Closed-cavity law: T (K), P (Torr), a_Si (stable phase)")
for t in (1300.0, 1500.0, 1700.0, 1900.0):
    act = np.sqrt(3 * np.exp(ln_K(t))) / K_silicon(t)
    print(f"  {t:.0f}, {law(ln_K(t)) * TO_TORR:.3g}, {act:.3f}")
print(f"Condensed silicon onset: {T_on:.0f} K")
print(f"At {T_hot:.0f} K, law without Si: "
      f"{law(ln_K(T_hot)) * TO_TORR:.1f} Torr")
print(f"At {T_hot:.0f} K, with Si: {hot_formula.sum() * TO_TORR:.1f} Torr")
print(f"Hot SiO/CO pressure ratio: {hot_formula[0] / hot_formula[1]:.2f}")
print(f"Si-saturated total at {T:.0f} K: {si_end.sum() * TO_TORR:.3f} Torr")
print(f"C-saturated total at {T:.0f} K: {c_end.sum() * TO_TORR:.2f} Torr")
print("Minor vapour pressures (Torr)")
for name, p in zip(ALL_GASES[2:], p_all[2:]):
    print(f"  {name}: {p * TO_TORR:.1e}")
print(f"Minor vapours, relative change of P: {minor_change:.1e}")
print(f"Glass excess {glass_G:.0f} kJ/mol: P change "
      f"{100 * glass_change:.1f} %")
print(f"Data error {data_error:.0f} kJ/mol: P factor {error_factor:.2f}")
print(f"Covolume {covolume * 1e6:.0f} cm3/mol: relative size {nonideal:.1e}")
print(f"Surface energy {surface_energy:.0f} J/m2: P change "
      f"{100 * capillary:.3f} %")
print(f"Void radius: {radius * 1e6:.0f} um; molecules: {N_mean:.3e}")
print(f"Relative number fluctuation: {N_dev / N_mean:.2e}")
print(f"100 nm cube: law {small_law:.2f}, true mean {small_mean:.2f} "
      "molecules")
print(f"Molar volumes SiC, SiO2: {V_SiC * 1e6:.1f}, "
      f"{V_SiO2 * 1e6:.1f} cm3/mol")
print(f"Wall loss SiC, SiO2: {loss_SiC:.1e}, {loss_SiO2:.1e} nm")
print("no test failed")
```

Running it gives:

```
Rough inputs: H (kJ/mol), S (J/mol/K)
  SiC: -73, -8
  SiO2: -903, -171
  SiO: -109, 78
  CO: -115, 86
  CO2: -396, 0
  Si vapour: 445, 145
  O2: 0, 0
  SiO2 vapour: -325, 0
Silicon fusion: 50 kJ/mol at 1685 K
Temperature: 1500 K; standard pressure: 750.06 Torr
Reaction enthalpy: 1437 kJ/mol
Reaction entropy: 670 J/mol/K
Reaction Gibbs energy: 432.0 kJ/mol
ln K: -34.638; K: 9.051e-16
P in standard-pressure units: 3.044e-04
p_CO: 0.0571 Torr
p_SiO: 0.1712 Torr
Total P: 0.2283 Torr = 30.44 Pa
Free-energy minimum total: 0.2283 Torr
K_Si: 1.687e-07; a_Si: 0.309; a_C: 0.0243
Apparent enthalpy from slope: 359.25 kJ/mol
Closed-cavity law: T (K), P (Torr), a_Si (stable phase)
  1300, 0.00272, 0.204
  1500, 0.228, 0.309
  1700, 6.76, 0.437
  1900, 98.2, 0.814
Condensed silicon onset: 1977 K
At 2050 K, law without Si: 518.6 Torr
At 2050 K, with Si: 525.4 Torr
Hot SiO/CO pressure ratio: 2.09
Si-saturated total at 1500 K: 0.318 Torr
C-saturated total at 1500 K: 15.08 Torr
Minor vapour pressures (Torr)
  CO2: 1.1e-07
  Si vapour: 2.8e-06
  O2: 7.5e-20
  SiO2 vapour: 4.8e-09
Minor vapours, relative change of P: 1.3e-05
Glass excess 2 kJ/mol: P change 8.3 %
Data error 10 kJ/mol: P factor 1.22
Covolume 50 cm3/mol: relative size 1.2e-07
Surface energy 1 J/m2: P change -0.054 %
Void radius: 5 um; molecules: 7.695e+05
Relative number fluctuation: 1.14e-03
100 nm cube: law 1.47, true mean 0.30 molecules
Molar volumes SiC, SiO2: 12.5, 27.3 cm3/mol
Wall loss SiC, SiO2: 2.5e-05, 1.1e-04 nm
no test failed
```
